**Threshold for in-plane polarization in a ferroelectric–paraelectric superlattice**

The program tests the condition $k\tan(kd_f/2)=q\tanh(qd_p/2)$ for the highest temperature at which the unpolarized state becomes unstable. Here $d_f$ and $d_p$ are the ferroelectric and paraelectric thicknesses, $k^2=-a_f/g$, $q^2=a_p/g$, $a_i=\alpha_i(T-T_i)$, and $g$ is the common gradient stiffness. It asserts that the root agrees with the highest instability temperature of the discretized energy, for the main example and six other pairs of thicknesses. It also asserts the mode profile, the odd and antiphase thresholds, the factorized transfer-matrix trace, the thin- and thick-layer limits, and the amplitude just below threshold. For 4.0 nm and 1.6 nm layers the formula gives 347.127 K and the finer grid 347.128 K. A further assertion shows that, with a negative quartic coefficient in the ferroelectric layers, an ordered state can have lower energy 2 K above the threshold. The output also sizes neglected effects: 0.1% of extra tensile strain shifts the threshold by about 33 K, and a ferroelectric layer at a free surface orders about 36 K above the infinite stack.

## Verification by program

```python
# Result under test: in-plane polarization P(z) in a periodic stack of
# ferroelectric (f) and paraelectric (p) layers with equal gradient stiffness g
# becomes unstable at the highest temperature T that satisfies
#     k tan(k df/2) = q tanh(q dp/2),   0 < k df/2 < pi/2,
# where k^2 = -a_f/g, q^2 = a_p/g, a_i = alpha_i (T - T_i), and df, dp are the
# layer thicknesses. Energy density: a P^2/2 + b P^4/4 + g (dP/dz)^2/2.
# Independent road: eigenvalues of the discretized second variation.
# All internal quantities are in SI units.
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.linalg import eigh, eigh_tridiagonal, expm
from scipy.optimize import brentq

nm = 1e-9
curie_f, curie_p = 1.5e5, 8.0e4          # Curie constants, K
T_f, T_p = 400.0, 30.0                   # Curie-Weiss temperatures, K
alpha_f = 1 / (epsilon_0 * curie_f)
alpha_p = 1 / (epsilon_0 * curie_p)
g = 1.0e-10                              # J m^3/C^2
b_f, b_p = 1.2e9, 6.0e9                  # J m^5/C^4
df, dp = 4.0 * nm, 1.6 * nm
cell = 0.4 * nm                          # rough lattice spacing


def wave_numbers(T, tf=T_f, tp=T_p, gf=g, gp=g):
    k = np.sqrt(max(alpha_f * (tf - T), 0) / gf)
    q = np.sqrt(max(alpha_p * (T - tp), 0) / gp)
    return k, q


def formula_temperature(d_f, d_p, tf=T_f, tp=T_p, gf=g, gp=g):
    """Root of gf k tan(k d_f/2) = gp q tanh(q d_p/2), written without poles."""
    def mismatch(T):
        k, q = wave_numbers(T, tf, tp, gf, gp)
        u, v = k * d_f / 2, q * d_p / 2
        return (gf * k * np.sin(u) * np.cosh(v)
                - gp * q * np.sinh(v) * np.cos(u)) / g * nm
    low = max(tp, tf - gf * np.pi**2 / (alpha_f * d_f**2))
    return brentq(mismatch, low, tf, xtol=1e-10)


def layers(d_f, d_p, h):
    """True in ferroelectric grid cells, False in paraelectric ones."""
    return np.array([True] * round(d_f / h) + [False] * round(d_p / h))


def grid_modes(is_f, h, wrap=1, gp=g, extra=0.0, mean_term=0.0):
    """Two highest instability temperatures and modes; wrap = +1 or -1."""
    alpha = np.where(is_f, alpha_f, alpha_p)
    return solve_modes(alpha, alpha * np.where(is_f, T_f, T_p),
                       np.where(is_f, g, gp), h, wrap, extra, mean_term)


def gradient_matrix(stiffness, h, wrap=1):
    n = len(stiffness)
    following = np.roll(stiffness, -1)
    face = 2 * stiffness * following / (stiffness + following) / h**2
    matrix = np.diag(face + np.roll(face, 1))
    i = np.arange(n - 1)
    matrix[i, i + 1] -= face[:-1]
    matrix[i + 1, i] -= face[:-1]
    matrix[0, -1] -= wrap * face[-1]
    matrix[-1, 0] -= wrap * face[-1]
    return matrix


def solve_modes(alpha, alpha_T0, stiffness, h, wrap=1, extra=0.0, mean_term=0.0):
    n = len(alpha)
    energy = gradient_matrix(stiffness, h, wrap) + mean_term / n
    energy += np.diag(extra - alpha_T0)
    root = np.sqrt(alpha)
    values, vectors = eigh(-energy / np.outer(root, root),
                           subset_by_index=[n - 2, n - 1])
    return values[::-1], vectors[:, ::-1] / root[:, None]


def free_stack_temperature(is_f, h):
    """Highest instability temperature of a finite stack, dP/dz = 0 at its ends."""
    alpha = np.where(is_f, alpha_f, alpha_p)
    neighbours = np.full(len(is_f), 2.0)
    neighbours[[0, -1]] = 1.0
    diagonal = np.where(is_f, T_f, T_p) - neighbours * g / h**2 / alpha
    off = g / h**2 / np.sqrt(alpha[:-1] * alpha[1:])
    n = len(is_f)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True, select='i',
                            select_range=(n - 1, n - 1))[0]


# --- threshold: formula against the discretized second variation
Tc = formula_temperature(df, dp)
k, q = wave_numbers(Tc)
u, v = k * df / 2, q * dp / 2
h = 0.01 * nm
is_f = layers(df, dp, h)
(T_grid, T_second), modes = grid_modes(is_f, h)
T_coarse = grid_modes(layers(df, dp, 2 * h), 2 * h)[0][0]
assert abs(T_grid - Tc) < 0.01
assert abs(T_grid - Tc) < abs(T_coarse - Tc) / 3     # second-order convergence
table = []
for thick_f, thick_p in [(2, 1.6), (3, 1.6), (6, 1.6), (8, 1.6), (4, 0.8), (4, 4)]:
    from_formula = formula_temperature(thick_f * nm, thick_p * nm)
    from_grid = grid_modes(layers(thick_f * nm, thick_p * nm, 2 * h), 2 * h)[0][0]
    assert abs(from_formula - from_grid) < 0.03
    table.append((thick_f, thick_p, from_formula))

# --- mode shape: nodeless, cosine joined to hyperbolic cosine
z = (np.arange(len(is_f)) + 0.5) * h
phi = np.where(is_f, np.cos(k * (z - df / 2)),
               np.cos(u) * np.cosh(q * (z - df - dp / 2)) / np.cosh(v))
grid_phi = modes[:, 0] / modes[np.argmax(abs(modes[:, 0])), 0]
assert grid_phi.min() > 0
assert np.max(abs(grid_phi - phi)) < 1e-3

# --- competing families: odd periodic mode and antiphase order
def odd_mismatch(T):
    kk, qq = wave_numbers(T)
    uu, vv = kk * df / 2, qq * dp / 2
    return (kk * np.cos(uu) * np.sinh(vv) + qq * np.sin(uu) * np.cosh(vv)) * nm

def antiphase_mismatch(T):
    kk, qq = wave_numbers(T)
    uu, vv = kk * df / 2, qq * dp / 2
    return (kk * np.sin(uu) * np.sinh(vv) - qq * np.cos(uu) * np.cosh(vv)) * nm

T_half = T_f - g * np.pi**2 / (alpha_f * df**2)       # here k df = pi
T_full = T_f - 4 * g * np.pi**2 / (alpha_f * df**2)   # here k df = 2 pi
T_odd = brentq(odd_mismatch, T_full, T_half)
T_anti = brentq(antiphase_mismatch, T_half, T_f)
assert abs(T_odd - T_second) < 0.05
assert abs(T_anti - grid_modes(is_f, h, wrap=-1)[0][0]) < 0.01
assert Tc > T_anti > T_odd

# --- factorized trace of the transfer matrix, away from threshold
for T in (330.0, 360.0, 385.0):
    kk, qq = wave_numbers(T)
    kn, qn = kk * nm, qq * nm
    transfer = (expm(np.array([[0, 1], [qn**2, 0]]) * dp / nm)
                @ expm(np.array([[0, 1], [-kn**2, 0]]) * df / nm))
    x = np.cos(kk * df / 2) * np.sinh(qq * dp / 2)
    y = np.sin(kk * df / 2) * np.cosh(qq * dp / 2)
    product = 4 * (x - kk / qq * y) * (x + qq / kk * y)
    assert abs(np.trace(transfer) - 2 - product) < 1e-9 * (1 + abs(product))

# --- thin-layer and thick-layer limits
thin = 0.05 * nm
T_average = (alpha_f * T_f + alpha_p * T_p) / (alpha_f + alpha_p)
T_thin = formula_temperature(thin, thin)
assert abs(T_thin - T_average) < 0.2
thick = 20 * nm
q_at_Tf = wave_numbers(T_f)[1]
drop_thick = T_f - formula_temperature(thick, 10 * nm)
drop_limit = g * np.pi**2 / (alpha_f * (thick + 2 / q_at_Tf)**2)
assert abs(drop_limit / drop_thick - 1) < 0.02

# --- nonlinear state: Newton solution against the one-mode amplitude
alpha = np.where(is_f, alpha_f, alpha_p)
T0 = np.where(is_f, T_f, T_p)
b = np.where(is_f, b_f, b_p)
K = gradient_matrix(np.full(len(is_f), g), h)

def one_mode_amplitude(T):
    return np.sqrt((Tc - T) * np.sum(alpha * phi**2) / np.sum(b * phi**4))

def nonlinear_profile(T):
    a = alpha * (T - T0)
    P = 1.2 * one_mode_amplitude(T) * phi
    for _ in range(60):
        step = np.linalg.solve(K + np.diag(a + 3 * b * P**2),
                               K @ P + a * P + b * P**3)
        P = P - step
        if np.max(abs(step)) < 1e-10:
            break
    assert np.max(abs(step)) < 1e-10 and P.min() > 0
    np.linalg.cholesky(K + np.diag(a + 3 * b * P**2))  # fails unless a minimum
    assert np.sum(P * (K @ P) / 2 + a * P**2 / 2 + b * P**4 / 4) < 0
    return P

P_near = nonlinear_profile(Tc - 1)
assert abs(P_near.max() / one_mode_amplitude(Tc - 1) - 1) < 0.02
T_use = 300.0
P_use = nonlinear_profile(T_use)
P_bulk = np.sqrt(alpha_f * (T_f - T_use) / b_f)

# --- negative quartic term: an ordered state can win above the threshold
b_negative = np.where(is_f, -b_f, b_p)
sixth = 4e10                                         # J m^9/C^6
trial_energies = []
for amplitude in np.linspace(0.05, 0.3, 60):
    P = amplitude * phi
    trial_energies.append(np.mean(P * (K @ P) / 2 + alpha * (Tc + 2 - T0) * P**2 / 2
                                  + b_negative * P**4 / 4 + sixth * P**6 / 6))
assert min(trial_energies) < 0

# --- sizes of neglected effects
gp_ratio = 1.5
T_unequal = formula_temperature(df, dp, gp=gp_ratio * g)
assert abs(T_unequal - grid_modes(is_f, h, gp=gp_ratio * g)[0][0]) < 0.03
T_lattice = grid_modes(layers(df, dp, cell), cell)[0][0]
half_width = round(cell / h / 2)
weights = np.ones(2 * half_width + 1)
weights[[0, -1]] = 0.5
weights /= weights.sum()
fraction = sum(w * np.roll(is_f.astype(float), s)
               for w, s in zip(weights, range(-half_width, half_width + 1)))
T_mixed = solve_modes(fraction * alpha_f + (1 - fraction) * alpha_p,
                      fraction * alpha_f * T_f + (1 - fraction) * alpha_p * T_p,
                      np.full(len(is_f), g), h)[0][0]
misfit = 1e-3                                        # tensile, both layers
Q_sum, s_sum = 0.07, 5.6e-12                         # rough: m^4/C^2 and 1/Pa
softening = 2 * misfit * Q_sum / s_sum
T_strain = formula_temperature(df, dp, tf=T_f + softening / alpha_f,
                               tp=T_p + softening / alpha_p)
flexo, shear_modulus = 1.0, 1.0e11                   # rough: V and Pa
g_flexo = g - flexo**2 / shear_modulus
T_flexo = formula_temperature(df, dp, gf=g_flexo, gp=g_flexo)
periods, lateral = 18, 1e-3
N_dep = np.pi * periods * (df + dp) / (4 * lateral)  # thin oblate ellipsoid
T_dep = grid_modes(is_f, h, mean_term=N_dep / epsilon_0)[0][0]
stripe = 100 * nm
T_stripe = grid_modes(is_f, h, extra=g * (np.pi / stripe)**2)[0][0]
assert T_stripe < T_grid
h2 = 2 * h
f_block, p_block = layers(df, 0, h2), layers(0, dp, h2)
half_p = layers(0, dp / 2, h2)
mirror_stack = np.concatenate([half_p, f_block, half_p] * periods).astype(bool)
assert abs(free_stack_temperature(mirror_stack, h2) - T_coarse) < 1e-4
pair_stack = np.concatenate([p_block, f_block] * periods).astype(bool)
T_f_ended = free_stack_temperature(pair_stack, h2)
T_p_ended = free_stack_temperature(np.concatenate([pair_stack, p_block]).astype(bool), h2)
ginzburg = (3 * b_f * k_boltzmann * Tc / (4 * np.pi))**2 / g**3 / alpha_f

# --- printed numbers
uC = 100.0                                           # C/m^2 to uC/cm^2
print(f"Curie constants f, p: {curie_f:.2e}, {curie_p:.2e} K")
print(f"Curie-Weiss temperatures f, p: {T_f:.0f}, {T_p:.0f} K")
print(f"alpha f, p: {alpha_f:.4e}, {alpha_p:.4e} J m/(C^2 K)")
print(f"gradient stiffness g: {g:.2e} J m^3/C^2")
print(f"quartic b f, p: {b_f:.2e}, {b_p:.2e} J m^5/C^4")
print(f"thicknesses df, dp: {df/nm:.1f}, {dp/nm:.1f} nm")
print(f"Tc from formula: {Tc:.3f} K = {Tc-273.15:.2f} deg C")
print(f"Tc from grid, step 0.01 nm: {T_grid:.3f} K; step 0.02 nm: {T_coarse:.3f} K")
print(f"drop below T_f: {T_f-Tc:.2f} K")
print(f"k, q at Tc: {k*nm:.4f}, {q*nm:.4f} 1/nm")
print(f"1/k, 1/q at Tc: {1/k/nm:.3f}, {1/q/nm:.3f} nm")
print(f"k df/2, q dp/2: {u:.4f}, {v:.4f} (no unit)")
print(f"left side, right side: {k*np.tan(u)*nm:.5f}, {q*np.tanh(v)*nm:.5f} 1/nm")
print(f"temperature where k df = pi: {T_half:.2f} K")
print(f"mode at interface, p centre (f centre = 1): {np.cos(u):.4f}, {np.cos(u)/np.cosh(v):.4f}")
print(f"antiphase threshold: {T_anti:.2f} K; odd periodic-mode threshold: {T_odd:.2f} K")
for thick_f, thick_p, value in table:
    print(f"Tc for df = {thick_f:.1f} nm, dp = {thick_p:.1f} nm: {value:.2f} K")
print(f"thin limit, 0.05 nm layers: formula {T_thin:.2f} K, average {T_average:.2f} K")
print(f"thick limit, 20/10 nm, drop: formula {drop_thick:.3f} K, limit {drop_limit:.3f} K")
print(f"1 K below Tc, P at f centre: Newton {P_near.max()*uC:.3f}, "
      f"one mode {one_mode_amplitude(Tc-1)*uC:.3f} uC/cm2")
print(f"at {T_use:.0f} K, P at f centre, p centre: {P_use.max()*uC:.2f}, {P_use.min()*uC:.2f} uC/cm2")
print(f"at {T_use:.0f} K, bulk f layer P: {P_bulk*uC:.2f} uC/cm2")
print(f"negative-b test (sixth-order {sixth:.1e} J m^9/C^6), 2 K above threshold: "
      f"lowest trial energy {min(trial_energies):.3e} J/m3")
print("Shifts of Tc from neglected effects:")
print(f"  p stiffness {gp_ratio:.1f} times f stiffness: {T_unequal-Tc:+.2f} K")
print(f"  discrete lattice, spacing {cell/nm:.1f} nm: {T_lattice-Tc:+.2f} K")
print(f"  interface mixed over {cell/nm:.1f} nm: {T_mixed-T_grid:+.2f} K")
print(f"  extra tensile misfit {misfit*100:.1f} %: {T_strain-Tc:+.2f} K")
print(f"    with rough Q11+Q12 = {Q_sum:.2f} m^4/C^2, s11+s12 = {s_sum:.1e} 1/Pa")
print(f"  flexocoupling {flexo:.1f} V, shear modulus {shear_modulus:.1e} Pa: {T_flexo-Tc:+.2f} K")
print(f"  single domain, stack treated as flat ellipsoid, width {lateral*1e3:.0f} mm, {periods} periods, "
      f"N = {N_dep:.2e}: {T_dep-T_grid:+.2f} K")
print(f"  stripes {stripe/nm:.0f} nm wide, walls parallel to P: {T_stripe-T_grid:+.3f} K")
print(f"  finite stack with one f layer at a free surface: {T_f_ended-T_coarse:+.2f} K")
print(f"  finite stack with full p layers at both ends: {T_p_ended-T_coarse:+.3f} K")
print(f"critical fluctuation range, bulk one-component estimate: {ginzburg:.2f} K")
print("checks complete")
```

Running it gives:

```
Curie constants f, p: 1.50e+05, 8.00e+04 K
Curie-Weiss temperatures f, p: 400, 30 K
alpha f, p: 7.5294e+05, 1.4118e+06 J m/(C^2 K)
gradient stiffness g: 1.00e-10 J m^3/C^2
quartic b f, p: 1.20e+09, 6.00e+09 J m^5/C^4
thicknesses df, dp: 4.0, 1.6 nm
Tc from formula: 347.127 K = 73.98 deg C
Tc from grid, step 0.01 nm: 347.128 K; step 0.02 nm: 347.132 K
drop below T_f: 52.87 K
k, q at Tc: 0.6310, 2.1159 1/nm
1/k, 1/q at Tc: 1.585, 0.473 nm
k df/2, q dp/2: 1.2619, 1.6927 (no unit)
left side, right side: 1.97730, 1.97730 1/nm
temperature where k df = pi: 318.07 K
mode at interface, p centre (f centre = 1): 0.3040, 0.1082
antiphase threshold: 344.57 K; odd periodic-mode threshold: 187.82 K
Tc for df = 2.0 nm, dp = 1.6 nm: 263.53 K
Tc for df = 3.0 nm, dp = 1.6 nm: 318.70 K
Tc for df = 6.0 nm, dp = 1.6 nm: 372.86 K
Tc for df = 8.0 nm, dp = 1.6 nm: 383.59 K
Tc for df = 4.0 nm, dp = 0.8 nm: 353.06 K
Tc for df = 4.0 nm, dp = 4.0 nm: 345.85 K
thin limit, 0.05 nm layers: formula 158.76 K, average 158.70 K
thick limit, 20/10 nm, drop: formula 3.007 K, limit 3.008 K
1 K below Tc, P at f centre: Newton 2.922, one mode 2.921 uC/cm2
at 300 K, P at f centre, p centre: 19.69, 2.78 uC/cm2
at 300 K, bulk f layer P: 25.05 uC/cm2
negative-b test (sixth-order 4.0e+10 J m^9/C^6), 2 K above threshold: lowest trial energy -3.031e+04 J/m3
Shifts of Tc from neglected effects:
  p stiffness 1.5 times f stiffness: -2.67 K
  discrete lattice, spacing 0.4 nm: +2.08 K
  interface mixed over 0.4 nm: -1.12 K
  extra tensile misfit 0.1 %: +32.65 K
    with rough Q11+Q12 = 0.07 m^4/C^2, s11+s12 = 5.6e-12 1/Pa
  flexocoupling 1.0 V, shear modulus 1.0e+11 Pa: +4.03 K
  single domain, stack treated as flat ellipsoid, width 1 mm, 18 periods, N = 7.92e-05: -8.94 K
  stripes 100 nm wide, walls parallel to P: -0.129 K
  finite stack with one f layer at a free surface: +36.28 K
  finite stack with full p layers at both ends: -0.017 K
critical fluctuation range, bulk one-component estimate: 2.50 K
checks complete
```
